# Minimal coupling and the f-sum rule for a nonlocal pseudopotential: test program

```python
"""Minimal coupling p -> p + A (Hartree units) for a nonlocal pseudopotential.
Tested: (1) exp(i s.(p+A)) = straight-line phase * translation (symbolic series);
(2) gauge covariance and path dependence of the phase (quadrature);
(3) v = p + i[V,x], modified f-sum, polarizability for a 3D model atom;
(4) 1D atom: A-derivatives, invariance under static A, cavity gauge equivalence;
(5) Bloch form of the sum rule against finite-difference band curvature."""
import numpy as np
import sympy as sp
from scipy.linalg import eigh, solve, block_diag
from scipy.integrate import quad
from scipy.special import erf
from scipy.constants import physical_constants as pc

EV = pc["Hartree energy in eV"][0]
B_AU = pc["atomic unit of mag. flux density"][0]

# (1) operator power series versus Taylor series of the closed form
x, y, lam, mu = sp.symbols("x y lam mu", real=True)
sx, sy = sp.Rational(1, 2), sp.Rational(1, 3)
sA = sx*(x**2 - y) + sy*(x + x*y)          # s.A, with curl A nonzero
psi = 1 + y + x*y**2
shift = lambda f, t: f.subs({x: x + t*sx, y: y + t*sy}, simultaneous=True)
closed = sp.exp(sp.I*sp.integrate(sp.expand(shift(sA, mu)), (mu, 0, lam)))*shift(psi, lam)
term = psi
for order in range(1, 6):
    term = sp.expand(sx*sp.diff(term, x) + sy*sp.diff(term, y) + sp.I*sA*term)
    closed = sp.diff(closed, lam)
    assert sp.expand(closed.subs(lam, 0) - term) == 0

# (2) line integrals by quadrature
Bvec = np.array([0.2, -0.1, 0.7])
chi = lambda q: 0.3*np.sin(q[0]*q[1]) + 0.2*q[0]*q[2]**2
grad_chi = lambda q: np.array([0.3*q[1]*np.cos(q[0]*q[1]) + 0.2*q[2]**2,
                               0.3*q[0]*np.cos(q[0]*q[1]), 0.4*q[0]*q[2]])
A_sym = lambda q: 0.5*np.cross(Bvec, q)
A_new = lambda q: A_sym(q) + grad_chi(q)
line = lambda A, a, b: quad(lambda t: A(a + t*(b - a)) @ (b - a), 0, 1, epsabs=1e-12)[0]
r1, r2, Rat = np.array([.9, -.4, .5]), np.array([-.3, .8, 1.1]), np.array([.2, .1, -.6])
assert abs(line(A_new, r2, r1) - line(A_sym, r2, r1) - chi(r1) + chi(r2)) < 1e-10
loop = line(A_new, r2, r1) - line(A_new, r2, Rat) - line(A_new, Rat, r1)
assert abs(loop - 0.5*Bvec @ np.cross(r1 - r2, Rat - r2)) < 1e-10

def sinc_T(m, h):   # kinetic matrix of the sinc grid, m = index difference
    safe = np.where(m == 0, 1, m)
    return np.where(m == 0, np.pi**2/6, (1 - 2*(m % 2))/safe**2)/h**2
def sinc_D(m, h):   # first-derivative matrix
    safe = np.where(m == 0, 1, m)
    return np.where(m == 0, 0.0, (1 - 2*(m % 2))/safe)/h

# (3) 3D model atom; u_s is odd and u_p even when continued to r < 0
r_loc, r_s, r_p, eps_s, eps_p, w = 0.5, 0.6, 0.8, -0.284, -0.144, 0.05
n, dr = 300, 0.2
idx = np.arange(n); r = (idx + 0.5)*dr
m, mm = idx[:, None] - idx, idx[:, None] + idx + 1
Vloc = -erf(r/(np.sqrt(2)*r_loc))/r
Hs0 = sinc_T(m, dr) - sinc_T(mm, dr) + np.diag(Vloc)
Hp0 = sinc_T(m, dr) + sinc_T(mm, dr) + np.diag(Vloc + 1/r**2)
Dodd = sinc_D(m, dr) - sinc_D(mm, dr)
bs = r*np.exp(-r**2/(2*r_s**2)); bs /= np.linalg.norm(bs)
bp = r**2*np.exp(-r**2/(2*r_p**2)); bp /= np.linalg.norm(bp)

def atom(hs, hp):
    es, Us = eigh(Hs0 + hs*np.outer(bs, bs))
    ep, Up = eigh(Hp0 + hp*np.outer(bp, bp))
    u = Us[:, 0]*np.sign(Us[:, 0] @ bs)
    Up = Up*np.sign(Up[:, 0] @ (r*u))
    return es[0], ep, u, Up

e0, ep, u, Up = atom(0.0, 0.0)              # local potential: ordinary TRK rule
trk_local = np.sum(2*(ep - e0)*(Up.T @ (r*u))**2/3)
assert abs(trk_local - 1) < 1e-8
hs = -1/(bs @ solve(Hs0 - eps_s*np.eye(n), bs))
hp = -1/(bp @ solve(Hp0 - eps_p*np.eye(n), bp))
e0, ep, u, Up = atom(hs, hp)
assert abs(e0 - eps_s) < 1e-9 and abs(ep[0] - eps_p) < 1e-9
om = ep - e0
I0, I2, J = u @ bs, u @ (r**2*bs), u @ (r*bp)
xn = Up.T @ (r*u)/np.sqrt(3)
pn = -Up.T @ (Dodd @ u - u/r)/np.sqrt(3)                        # <n|p|0>/i
cn = (hp*J*(Up.T @ bp) - hs*I0*(Up.T @ (r*bs)))/np.sqrt(3)      # <n|[V,x]|0>
vn = pn + cn
assert np.max(np.abs(vn - om*xn)) < 1e-7
corr_s, corr_p = -2/3*hs*I0*I2, 2/3*hp*J**2
Dxx = 1 + corr_s + corr_p
f_len = 2*om*xn**2
S_len, S_vel, S_p = f_len.sum(), np.sum(2*vn**2/om), np.sum(2*pn**2/om)
assert abs(S_len - Dxx) < 1e-8 and abs(S_vel - Dxx) < 1e-7
assert abs(Dxx - 1) > 1e-3
alpha_vel = lambda D, v: -(D - np.sum(2*om*v**2/(om**2 - w**2)))/w**2
a_len = np.sum(f_len/(om**2 - w**2))
assert abs(alpha_vel(Dxx, vn) - a_len) < 1e-4   # 1e-7 errors amplified by 1/w^2
print("3D atom inputs: r_loc, r_s, r_p = %.1f, %.1f, %.1f bohr" % (r_loc, r_s, r_p))
print("levels eps_s, eps_p = %.3f, %.3f Ha = %.3f, %.3f eV" % (e0, ep[0], e0*EV, ep[0]*EV))
print("grid: %d points, step %.1f bohr; local-only f-sum = %.8f" % (n, dr, trk_local))
print("h_s = %.6f Ha, h_p = %.6f Ha" % (hs, hp))
print("I0 = %.6f, I2 = %.6f bohr^2, J = %.6f bohr" % (I0, I2, J))
print("s correction = %.6f, p correction = %.6f" % (corr_s, corr_p))
print("<D_xx> formula = %.6f" % Dxx)
print("f-sum: length %.6f, velocity %.6f, p-only S_p %.6f" % (S_len, S_vel, S_p))
print("1 - S_p = %.6f, 1 - <D> = %.6f" % (1 - S_p, 1 - Dxx))
print("resonance omega = %.4f Ha = %.3f eV, <n|x|0> = %.6f bohr" % (om[0], om[0]*EV, xn[0]))
print("resonance: omega*x = %.6f, p/i = %.6f, [V,x] = %.6f a.u." % (om[0]*xn[0], pn[0], cn[0]))
print("resonance f: length %.6f, velocity %.6f, p-only %.6f"
      % (f_len[0], 2*vn[0]**2/om[0], 2*pn[0]**2/om[0]))
print("alpha(0) = %.4f bohr^3" % np.sum(f_len/om**2))
print("probe omega = %.2f Ha = %.3f eV" % (w, w*EV))
print("alpha: length %.4f, full velocity %.4f bohr^3" % (a_len, alpha_vel(Dxx, vn)))
print("current-derived alpha, wrong: (p, D=1) %.4f, (v, D=1) %.4f bohr^3" % (alpha_vel(1, pn), alpha_vel(1, vn)))
print("B = 10 T = %.4e a.u.; path phase B r_s^2/2 = %.3e rad" % (10/B_AU, 10/B_AU*r_s**2/2))

# (4) 1D atom: harmonic well plus an off-centre Gaussian projector
Om, h1, sig, xc, wc, A0, nph = 0.4, 0.5, 0.8, 0.5, 0.3, 0.15, 14
nx, dx = 61, 0.35
ix = np.arange(nx); xs = (ix - nx//2)*dx; mx = ix[:, None] - ix
X, P, one = np.diag(xs), -1j*sinc_D(mx, dx), np.eye(nx)
Hloc = sinc_T(mx, dx) + np.diag(0.5*Om**2*xs**2)
b = np.exp(-(xs - xc)**2/(2*sig**2)); b /= np.linalg.norm(b)
V = h1*np.outer(b, b)
VA = lambda A: V*np.exp(-1j*A*(xs[:, None] - xs))
H_A = lambda A, full: Hloc + A*P + 0.5*A*A*one + (VA(A) if full else V)
com = lambda a, c: a @ c - c @ a
d = 1e-4
assert np.max(np.abs((VA(d) - VA(-d))/(2*d) - 1j*com(V, X))) < 1e-7
assert np.max(np.abs((VA(d) + VA(-d) - 2*V)/d**2 + com(X, com(X, V)))) < 1e-6
e1, U1 = eigh(Hloc + V); g = U1[:, 0]; o1 = e1[1:] - e1[0]
D1 = 1 - g @ com(X, com(X, V)) @ g
S1 = np.sum(2*o1*(U1[:, 1:].T @ X @ g)**2)
Sp1 = np.sum(2*np.abs(U1[:, 1:].T @ P @ g)**2/o1)
assert abs(S1 - D1) < 1e-8
E0 = lambda A, full: eigh(H_A(A, full), eigvals_only=True)[0]
assert abs(E0(0.3, True) - e1[0]) < 1e-9
d = 2e-3
curv = (E0(d, False) + E0(-d, False) - 2*e1[0])/d**2
assert abs(curv - (1 - Sp1)) < 1e-5             # O(d^2) difference error
a = np.diag(np.sqrt(np.arange(1, nph)), 1)
qv, W = eigh(a + a.T)                           # basis where A is diagonal
num = a.T @ a
low = lambda H: eigh(H, eigvals_only=True, subset_by_index=[0, 2])
Hvel = lambda full: block_diag(*[H_A(A0*q, full) for q in qv]) + wc*np.kron(W.T @ num @ W, one)
Hlen = (np.kron(np.eye(nph), Hloc + V + wc*A0**2*X @ X) + wc*np.kron(num, one)
        + 1j*wc*A0*np.kron(a - a.T, X))
Ev, El, En = low(Hvel(True)), low(Hlen), low(Hvel(False))
assert np.max(np.abs(Ev - El)) < 1e-8
assert np.max(np.abs(En - El)) > 1e-4
print("1D atom: Omega %.1f Ha, h %.1f Ha, sigma %.1f bohr, centre %.1f bohr" % (Om, h1, sig, xc))
print("1D: E0 = %.6f Ha, f-sum = %.6f, <D> = %.6f, S_p = %.6f" % (e1[0], S1, D1, Sp1))
print("1D static A=0.3: shift full %.1e Ha, naive %.6f Ha"
      % (abs(E0(0.3, True) - e1[0]), E0(0.3, False) - e1[0]))
print("1D naive curvature d2E/dA2 = %.6f, 1 - S_p = %.6f" % (curv, 1 - Sp1))
print("cavity: omega %.1f Ha, A0 %.2f a.u., %d photon states" % (wc, A0, nph))
for name, E in (("length", El), ("velocity full", Ev), ("velocity naive", En)):
    print("cavity %s levels: %.7f %.7f %.7f Ha" % (name, *E))

# (5) 1D crystal in plane waves, V_loc = 2 V1 cos(2 pi x / a)
alat, V1, hk, sk, nG = 4.83, -0.05, 0.5, 0.8, 12
G = 2*np.pi/alat*np.arange(-nG, nG + 1)
beta = lambda q: (4*np.pi*sk**2)**0.25/np.sqrt(alat)*np.exp(-sk**2*q**2/2)
Hk = lambda k: (np.diag(0.5*(k + G)**2) + V1*(np.eye(len(G), k=1) + np.eye(len(G), k=-1))
                + hk*np.outer(beta(k + G), beta(k + G)))
k0 = 0.3*np.pi/alat; q = k0 + G
b0 = beta(q); b1 = -sk**2*q*b0; b2 = (sk**4*q**2 - sk**2)*b0
vk = np.diag(q) + hk*(np.outer(b1, b0) + np.outer(b0, b1))
Dk = np.eye(len(G)) + hk*(np.outer(b2, b0) + 2*np.outer(b1, b1) + np.outer(b0, b2))
ek, Uk = eigh(Hk(k0)); c0 = Uk[:, 0]
f_inter = np.sum(2*(Uk[:, 1:].T @ vk @ c0)**2/(ek[1:] - ek[0]))
dk = 5e-3
eb = [eigh(Hk(k0 + j*dk), eigvals_only=True)[0] for j in (-2, -1, 0, 1, 2)]
slope = (eb[0] - 8*eb[1] + 8*eb[3] - eb[4])/(12*dk)
inv_m = (-eb[0] + 16*eb[1] - 30*eb[2] + 16*eb[3] - eb[4])/(12*dk**2)
assert abs(slope - c0 @ vk @ c0) < 1e-7
assert abs(f_inter - (c0 @ Dk @ c0 - inv_m)) < 1e-6
print("chain: a %.2f bohr, V1 %.2f Ha, h %.1f Ha, sigma %.1f bohr" % (alat, V1, hk, sk))
print("chain: k = 0.3 pi/a = %.5f 1/bohr, eps = %.6f Ha" % (k0, ek[0]))
print("chain: d eps/dk %.6f, <v> %.6f, <p> %.6f a.u." % (slope, c0 @ vk @ c0, c0**2 @ q))
print("chain: <D> %.6f, d2 eps/dk2 %.6f, interband f-sum %.6f" % (c0 @ Dk @ c0, inv_m, f_inter))
print("ALL CHECKS PASSED")
```

It prints:

```
3D atom inputs: r_loc, r_s, r_p = 0.5, 0.6, 0.8 bohr
levels eps_s, eps_p = -0.284, -0.144 Ha = -7.728, -3.918 eV
grid: 300 points, step 0.2 bohr; local-only f-sum = 1.00000000
h_s = 0.424732 Ha, h_p = -0.234738 Ha
I0 = 0.376639, I2 = 0.373800 bohr^2, J = 0.893410 bohr
s correction = -0.039865, p correction = -0.124909
<D_xx> formula = 0.835226
f-sum: length 0.835226, velocity 0.835226, p-only S_p 1.287798
1 - S_p = -0.287798, 1 - <D> = 0.164774
resonance omega = 0.1400 Ha = 3.810 eV, <n|x|0> = 1.661285 bohr
resonance: omega*x = 0.232580, p/i = 0.291290, [V,x] = -0.058710 a.u.
resonance f: length 0.772763, velocity 0.772763, p-only 1.212144
alpha(0) = 39.7920 bohr^3
probe omega = 0.05 Ha = 1.361 eV
alpha: length 45.5719, full velocity 45.5719 bohr^3
current-derived alpha, wrong: (p, D=1) 187.3008, (v, D=1) -20.3375 bohr^3
B = 10 T = 4.2544e-05 a.u.; path phase B r_s^2/2 = 7.658e-06 rad
1D atom: Omega 0.4 Ha, h 0.5 Ha, sigma 0.8 bohr, centre 0.5 bohr
1D: E0 = 0.458210 Ha, f-sum = 0.886789, <D> = 0.886789, S_p = 1.307820
1D static A=0.3: shift full 7.2e-16 Ha, naive -0.013312 Ha
1D naive curvature d2E/dA2 = -0.307820, 1 - S_p = -0.307820
cavity: omega 0.3 Ha, A0 0.15 a.u., 14 photon states
cavity length levels: 0.4616428 0.7042030 0.7628863 Ha
cavity velocity full levels: 0.4616428 0.7042030 0.7628863 Ha
cavity velocity naive levels: 0.4608393 0.6884175 0.7731722 Ha
chain: a 4.83 bohr, V1 -0.05 Ha, h 0.5 Ha, sigma 0.8 bohr
chain: k = 0.3 pi/a = 0.19513 1/bohr, eps = 0.256531 Ha
chain: d eps/dk 0.007365, <v> 0.007365, <p> 0.102253 a.u.
chain: <D> 0.781074, d2 eps/dk2 0.030847, interband f-sum 0.750227
ALL CHECKS PASSED
```
